# Choosing a flow law near the Knudsen minimum between parallel plates: a numerical check

```python
"""Pressure-driven BGK flow between diffuse parallel plates.

Result under test: the normalised mass flow G(delta) has a minimum at
delta of order one (the Knudsen minimum).
  H      plate distance; X = x/H runs from -1/2 to 1/2
  v0     sqrt(2 k T / m), the unit of velocity
  delta  p H / (mu v0), rarefaction parameter; Kn = sqrt(pi)/(2 delta)
  U      flow velocity / v0 per unit of -(H/p) dp/dz
  G      2 * integral of U over X; mass flow per width = -G H^2/v0 dp/dz
G is found from cell-to-cell collision probabilities and is checked by
a discrete-ordinates solution of the kinetic equation itself.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq

ROOT_PI = np.sqrt(np.pi)

# Velocity quadrature: c = exp(y), trapezoidal rule in y
STEP = 0.08
SPEED = np.exp(np.arange(-40.0, 2.2, STEP))
WEIGHT = STEP * SPEED * np.exp(-SPEED**2)


def collision_probabilities(delta, cells, cut=0.0):
    """Probability of next collision k cells away, k = 0..cells-1.
    Molecules with transverse speed below cut are left out."""
    tau = delta / cells
    a = tau / SPEED
    w = WEIGHT * SPEED * (SPEED > cut)
    same = 2 * np.sum(w * (a + np.expm1(-a)))
    other = np.exp(-np.outer(np.arange(cells - 1), a)) @ (
        w * np.expm1(-a)**2)
    return np.concatenate(([same], other)) / (ROOT_PI * tau)


def solve_cells(delta, cells, cut=0.0):
    """Return G and the centre velocity on one grid (even cell number)."""
    P = toeplitz(collision_probabilities(delta, cells, cut))
    U = np.linalg.solve(np.eye(cells) - P, P.sum(axis=1) / (2 * delta))
    mid = cells // 2
    return np.array([2 * U.mean(), 0.5 * (U[mid - 1] + U[mid])])


def extrapolated(delta, cells=200, cut=0.0):
    """Remove the error of second order in the cell width."""
    coarse = solve_cells(delta, cells, cut)
    fine = solve_cells(delta, 2 * cells, cut)
    return (4 * fine - coarse) / 3


def flow(delta, cells=200, cut=0.0):
    return extrapolated(delta, cells, cut)[0]


def ordinates_flow(delta, accommodation=1.0, cells=200):
    """G from marching the kinetic equation, with source iteration."""
    s, ws = np.polynomial.legendre.leggauss(48)
    s = (s + 1) / 2
    c = 5 * s**2
    w = ws / 2 * 10 * s * np.exp(-c**2) / ROOT_PI
    up = c * cells + delta / 2
    down = c * cells - delta / 2
    U = np.zeros(cells)
    leaving = np.zeros_like(c)
    for _ in range(500):
        source = delta * U + 0.5
        phi = (1 - accommodation) * leaving
        half = np.empty(cells)
        for i in range(cells):
            following = (down * phi + source[i]) / up
            half[i] = w @ (phi + following) / 2
            phi = following
        leaving = phi
        new = half + half[::-1]
        change = np.max(np.abs(new - U))
        U = new
        if change < 1e-10:
            break
    assert change < 1e-10
    return 2 * U.mean()


# Cell probabilities against nested quadrature of the definition
def kernel(t):
    return quad(lambda y: np.exp(-np.exp(2 * y) - t * np.exp(-y)),
                -40, 3, limit=300, epsabs=1e-10)[0]


test_delta, test_cells = 2.0, 4
width = 1 / test_cells
prob = collision_probabilities(test_delta, test_cells)
for k in (0, 1, 2):
    def overlap(sep):
        return (width - abs(sep - k * width)) * kernel(
            test_delta * abs(sep))
    double = sum(quad(overlap, (k + j) * width, (k + j + 1) * width,
                      epsabs=1e-9)[0] for j in (-1, 0))
    direct = test_delta * double / (ROOT_PI * width)
    assert abs(direct - prob[k]) < 1e-6

# Lower bound and grid convergence
g100, g200 = solve_cells(1.0, 100)[0], solve_cells(1.0, 200)[0]
g_ref = flow(1.0, 400)
assert g100 < g200 < g_ref
assert abs(flow(1.0) - g_ref) < 1e-6

# The minimum: zero of a central difference
def slope(delta, cells=200):
    e = 1e-3
    return (flow(delta + e, cells) - flow(delta - e, cells)) / (2 * e)


d_min = brentq(slope, 0.5, 2.0, xtol=1e-7)
d_min_coarse = brentq(lambda d: slope(d, 100), 0.5, 2.0, xtol=1e-7)
assert abs(d_min - d_min_coarse) < 1e-4
g_min = flow(d_min)
kn_min = ROOT_PI / (2 * d_min)
assert 0.5 < kn_min < 1.5
low = brentq(lambda d: flow(d) - 1.01 * g_min, 0.1, d_min)
high = brentq(lambda d: flow(d) - 1.01 * g_min, d_min, 5.0)

# Independent solution of the kinetic equation: value and bracket
ord_min = ordinates_flow(d_min)
ord_left = ordinates_flow(0.8 * d_min)
ord_right = ordinates_flow(1.2 * d_min)
assert abs(ord_min - g_min) < 5e-4
assert ord_left > ord_min < ord_right

# Nearly collisionless limit
def free_limit(delta):
    return (-np.log(delta) + 1.5 * (1 - np.euler_gamma)) / ROOT_PI


g_2, g_3 = flow(1e-2), flow(1e-3)
err_2, err_3 = abs(g_2 - free_limit(1e-2)), abs(g_3 - free_limit(1e-3))
assert err_3 < 1e-3 * np.log(1e-3)**2
assert err_3 < err_2 / 3
# Without grazing molecules the growth must disappear
growth_full = g_3 - g_2
growth_cut = flow(1e-3, cut=0.1) - flow(1e-2, cut=0.1)
assert growth_full > 1.0 and abs(growth_cut) < 0.1

# Viscous limit: slip coefficient from total flow and from the centre
g30, u30 = extrapolated(30.0, 600)
g60, u60 = extrapolated(60.0, 600)
slip_flow = 2 * (g60 - 60 / 6) - (g30 - 30 / 6)
slip_centre = 2 * (2 * u60 - 60 / 4) - (2 * u30 - 30 / 4)
assert abs(slip_flow - slip_centre) < 3e-3

# Gallium vapour in a hot slit (rough typical values)
T, diameter = 1500.0, 0.40e-9
H, W, L = 3e-3, 60e-3, 100e-3
p_torr, drop_torr, sat_torr = 0.09, 0.01, 0.15
mass = 69.723 * const.atomic_mass
kT = const.k * T
p, drop = p_torr * const.torr, drop_torr * const.torr
v0 = np.sqrt(2 * kT / mass)
mu = 5 / 16 * np.sqrt(np.pi * mass * kT) / (np.pi * diameter**2)
delta = p * H / (mu * v0)
mfp = ROOT_PI / 2 * mu * v0 / p
G = flow(delta)
to_mg_h = 1e6 * 3600
mass_flow = G * H**2 / v0 * drop / L * W * to_mg_h
viscous_flow = (mass * p / kT) * H**3 / (12 * mu) * drop / L * W * to_mg_h
p_min_torr = d_min * mu * v0 / H / const.torr

# Dimensional formula against classical viscous flow at delta = 60
rho60 = mass * (60 * mu * v0 / H) / kT
ratio = g60 * H**2 / v0 / (rho60 * H**3 / (12 * mu))
assert abs(ratio - 1 - 6 * slip_flow / 60) < 0.01

# Sizes of neglected effects
spec = ordinates_flow(delta, 0.9) / ordinates_flow(delta) - 1
assert spec > 0
thermal = 0.5 * (10 / T) / (drop / p)
diam_up = flow(delta * 1.1**2) / G - 1
diam_down = flow(delta * 0.9**2) / G - 1
conductivity = flow(delta * 2 / 3) / G - 1
nodes, wts = np.polynomial.legendre.leggauss(5)
finite_drop = sum(w / 2 * flow(delta * (1 + x * drop / (2 * p)))
                  for x, w in zip(nodes, wts)) / G - 1
speed_ratio = G / 2 * H * drop / (L * p)

print("Normalised flow G (dimensionless)")
for d in (0.01, 0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    print(f"  delta = {d:5.2f}  Kn = {ROOT_PI/(2*d):8.4f}"
          f"  G = {flow(d):.4f}")
print(f"G at delta=1, 100 cells: {g100:.7f}")
print(f"G at delta=1, 200 cells: {g200:.7f}")
print(f"G at delta=1, extrapolated 400/800: {g_ref:.7f}")
print(f"Minimum: delta = {d_min:.4f}")
print(f"Minimum: Kn = {kn_min:.4f}, 1/delta = {1/d_min:.4f}")
print(f"Minimum: G = {g_min:.5f}")
print(f"G within 1% of minimum: delta {low:.3f} to {high:.3f}")
print(f"Discrete ordinates G at minimum: {ord_min:.5f}")
print(f"Discrete ordinates G at 0.8, 1.2 times delta_min:"
      f" {ord_left:.5f}, {ord_right:.5f}")
print(f"delta=0.001: G = {g_3:.4f}, log formula {free_limit(1e-3):.4f}")
print(f"delta=0.01: G = {g_2:.4f}, log formula {free_limit(1e-2):.4f}")
print(f"Growth of G, delta 0.01 to 0.001: {growth_full:.4f}")
print(f"Same without transverse speeds < 0.1 v0: {growth_cut:.4f}")
print(f"Slip coefficient from flow, approximate: {slip_flow:.3f}")
print(f"Slip coefficient from centre velocity: {slip_centre:.3f}")
print(f"delta/6 + slip at the minimum: {d_min/6 + slip_flow:.4f}")
print("Gallium vapour, rough inputs")
print(f"  T = {T:.0f} K, collision diameter = {diameter*1e9:.2f} nm")
print(f"  H, W, L = {H*1e3:.0f}, {W*1e3:.0f}, {L*1e3:.0f} mm")
print(f"  mean pressure = {p_torr:.3f} Torr, drop = {drop_torr:.3f} Torr")
print(f"  saturation pressure (rough) = {sat_torr:.2f} Torr")
print(f"  v0 = {v0:.1f} m/s, viscosity = {mu*1e6:.1f} uPa s")
print(f"  mean free path = {mfp*1e3:.2f} mm")
print(f"  delta = {delta:.3f}, Kn = {mfp/H:.3f}, G = {G:.4f}")
print(f"  pressure at Knudsen minimum for infinite plates = {p_min_torr:.4f} Torr")
print(f"  mass flow = {mass_flow:.1f} mg/h")
print(f"  viscous no-slip mass flow = {viscous_flow:.1f} mg/h")
print("Neglected effects, relative changes of flow and governing ratios")
print(f"  10% specular reflection: {100*spec:+.1f} %")
print(f"  10 K along slit, collisionless upper estimate: {100*thermal:.1f} %")
print(f"  collision diameter +10%, -10%: {100*diam_up:+.2f},"
      f" {100*diam_down:+.2f} %")
print(f"  rate matched to conductivity: {100*conductivity:+.2f} %")
print(f"  finite pressure drop: {100*finite_drop:+.4f} %")
print(f"  mean flow speed / v0 = {speed_ratio:.5f}")
print(f"  H/L = {100*H/L:.1f} %, H/W = {100*H/W:.1f} %")
print("OK")
```

It prints:

```
Normalised flow G (dimensionless)
  delta =  0.01  Kn =  88.6227  G = 3.0496
  delta =  0.10  Kn =   8.8623  G = 2.0327
  delta =  0.50  Kn =   1.7725  G = 1.6019
  delta =  1.00  Kn =   0.8862  G = 1.5387
  delta =  2.00  Kn =   0.4431  G = 1.5949
  delta =  5.00  Kn =   0.1772  G = 1.9908
  delta = 10.00  Kn =   0.0886  G = 2.7686
  delta = 20.00  Kn =   0.0443  G = 4.3974
G at delta=1, 100 cells: 1.5386491
G at delta=1, 200 cells: 1.5386710
G at delta=1, extrapolated 400/800: 1.5386785
Minimum: delta = 1.0716
Minimum: Kn = 0.8270, 1/delta = 0.9332
Minimum: G = 1.53808
G within 1% of minimum: delta 0.747 to 1.500
Discrete ordinates G at minimum: 1.53808
Discrete ordinates G at 0.8, 1.2 times delta_min: 1.54409, 1.54244
delta=0.001: G = 4.2736, log formula 4.2551
delta=0.01: G = 3.0496, log formula 2.9560
Growth of G, delta 0.01 to 0.001: 1.2240
Same without transverse speeds < 0.1 v0: 0.0023
Slip coefficient from flow, approximate: 1.017
Slip coefficient from centre velocity: 1.016
delta/6 + slip at the minimum: 1.1958
Gallium vapour, rough inputs
  T = 1500 K, collision diameter = 0.40 nm
  H, W, L = 3, 60, 100 mm
  mean pressure = 0.090 Torr, drop = 0.010 Torr
  saturation pressure (rough) = 0.15 Torr
  v0 = 598.1 m/s, viscosity = 54.0 uPa s
  mean free path = 2.38 mm
  delta = 1.115, Kn = 0.795, G = 1.5383
  pressure at Knudsen minimum for infinite plates = 0.0865 Torr
  mass flow = 66.7 mg/h
  viscous no-slip mass flow = 8.1 mg/h
Neglected effects, relative changes of flow and governing ratios
  10% specular reflection: +13.3 %
  10 K along slit, collisionless upper estimate: 3.0 %
  collision diameter +10%, -10%: +0.45, +0.22 %
  rate matched to conductivity: +1.01 %
  finite pressure drop: +0.0083 %
  mean flow speed / v0 = 0.00256
  H/L = 3.0 %, H/W = 5.0 %
OK
```
